# Counterpoise-corrected gradients, ghost-centre forces and the shift of the dimer minimum: a program that tests the result

```python
# Counterpoise (CP) corrected RHF surface and its gradient, atomic units.
# E_X^Y: energy of fragment X in basis Y; ghost centre: basis functions, Z=0.
# E_CP = E_AB^AB + delta, delta = E_A^A + E_B^B - E_A^AB - E_B^AB >= 0.
# Gradient of each energy on centre K (D density, W = D F D / 2):
#  g_K = HellmannFeynman(Z_K) - 2 sum_{m in K} D_mn <grad m|h|n>
#        - 2 sum_{m in K} (D_mn D_ls - D_ml D_ns/2)(grad m n|l s) + 2 sum_{m in K} W_mn <grad m|n>
# Minimum of E + lam*delta moves as dq/dlam = -H^{-1} grad delta.
# Example: rigid Cs water dimer RHF/3-21G, q = (R_OO, alpha, beta); alpha: donor OH to
# O..O axis, beta: O..O axis to acceptor bisector. Counterexample: H2, one s Gaussian.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import root, minimize_scalar
from scipy.constants import physical_constants, N_A
from pyscf import gto, scf, ao2mo, lib
scf.hf.MUTE_CHKFILE = True
ANG = physical_constants['Bohr radius'][0] * 1e10
KJ = physical_constants['Hartree energy'][0] * N_A / 1000

def rhf(h, S, G, nocc, D):
    s, U = np.linalg.eigh(S)
    X = U / np.sqrt(s)
    errs, focks = [], []
    for it in range(200):
        F = h + (G @ D.ravel()).reshape(h.shape)
        Fx = F
        if it > 0:
            c = F @ D @ S
            err = X.T @ (c - c.T) @ X
            if abs(err).max() < 1e-9:
                return 0.5 * np.sum(D * (h + F)), D, 0.5 * D @ F @ D
            errs = (errs + [err.ravel()])[-8:]
            focks = (focks + [F])[-8:]
            B = np.array(errs) @ np.array(errs).T
            d = np.sqrt(np.diag(B))
            w = np.linalg.lstsq(B / np.outer(d, d), 1 / d, rcond=1e-12)[0] / d
            Fx = np.tensordot(w / w.sum(), np.array(focks), 1)
        C = X @ np.linalg.eigh(X.T @ Fx @ X)[1][:, :nocc]
        D = 2 * C @ C.T
    raise RuntimeError('SCF not converged')

def evaluate(mol, xyz, systems, guess, atoms=None):
    """energies; gradient parts [Hellmann-Feynman, integral, overlap] on atoms[0]:atoms[1]"""
    mol.set_geom_(xyz, unit='Bohr')
    n, nat, Z, sl = mol.nao, mol.natm, mol.atom_charges(), mol.aoslice_by_atom()
    S, T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
    rinv, drinv = [], []
    for K in range(nat):
        with mol.with_rinv_origin(xyz[K]):
            rinv.append(mol.intor('int1e_rinv'))
            if atoms:
                drinv.append(mol.intor('int1e_iprinv', comp=3))
    eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), n)
    G = eri - 0.5 * eri.transpose(0, 2, 1, 3)
    if atoms:
        p0, p1, nb = sl[atoms[0], 2], sl[atoms[1] - 1, 3], mol.nbas
        dS, dT = mol.intor('int1e_ipovlp', comp=3), mol.intor('int1e_ipkin', comp=3)
        I = mol.intor('int2e_ip1', comp=3, aosym='s2kl',
                      shls_slice=(sl[atoms[0], 0], sl[atoms[1] - 1, 1], 0, nb, 0, nb, 0, nb))
        I = lib.unpack_tril(np.ascontiguousarray(I).reshape(-1, n * (n + 1) // 2))
        I = I.reshape(3, p1 - p0, n, n, n)
    E, grad = {}, {}
    for name, (nuc, a, b) in systems.items():
        if name not in guess:
            mask = np.zeros(n)
            for K in nuc:
                mask[sl[K, 2]:sl[K, 3]] = 1
            D0 = np.array(scf.hf.init_guess_by_minao(mol)) * np.outer(mask, mask)
            guess[name] = D0[a:b, a:b]
        h = T - sum(Z[K] * rinv[K] for K in nuc)
        m = b - a
        e, d, w = rhf(h[a:b, a:b], S[a:b, a:b],
                      G[a:b, a:b, a:b, a:b].reshape(m * m, m * m),
                      int(sum(Z[K] for K in nuc)) // 2, guess[name])
        guess[name] = d
        E[name] = e + sum(Z[K] * Z[L] / np.linalg.norm(xyz[K] - xyz[L])
                          for K in nuc for L in nuc if K < L)
        if atoms:
            D, W = np.zeros((n, n)), np.zeros((n, n))
            D[a:b, a:b], W[a:b, a:b] = d, w
            dh = dT - sum(Z[K] * drinv[K] for K in nuc)
            veff = np.einsum('xmnls,ls->xmn', I, D) - 0.5 * np.einsum('xmnls,ns->xml', I, D)
            t_int = -2 * np.einsum('xmn,mn->mx', dh[:, p0:p1] + veff, D[p0:p1])
            t_ovl = 2 * np.einsum('xmn,mn->mx', dS[:, p0:p1], W[p0:p1])
            g = np.zeros((3, nat, 3))
            for K in range(*atoms):
                g[1, K] = t_int[sl[K, 2] - p0:sl[K, 3] - p0].sum(0)
                g[2, K] = t_ovl[sl[K, 2] - p0:sl[K, 3] - p0].sum(0)
                if K in nuc:
                    g[0, K] = -2 * Z[K] * np.einsum('xmn,mn->x', drinv[K], D)
                    for L in nuc:
                        if L != K:
                            r = xyz[K] - xyz[L]
                            g[0, K] -= Z[K] * Z[L] * r / np.linalg.norm(r) ** 3
            grad[name] = g
    return E, grad

def jacobian(f, q, h=1e-5):
    return np.array([(f(q + h * u) - f(q - h * u)) / (2 * h) for u in np.eye(len(q))])

def make(xyz):
    return gto.M(atom=list(zip('OHH' * 2, xyz.tolist())), unit='Bohr', basis='3-21g', verbose=0)

# free monomer
water = lambda p: np.array([[0, 0, 0], [p[0], 0, 0], [p[0] * np.cos(p[1]), p[0] * np.sin(p[1]), 0]])
mono = make(water([1.82, 1.87]))
msys, mguess = {'W': ([0, 1, 2], 0, mono.nao)}, {}
mgrad = lambda p: np.einsum('qkx,kx->q', jacobian(water, p),
                            evaluate(mono, water(p), msys, mguess, (0, 3))[1]['W'].sum(0))
pm = root(mgrad, np.array([1.82, 1.87]), tol=1e-9).x
Em, gm = evaluate(mono, water(pm), msys, mguess, (0, 3))
assert abs(gm['W'].sum(0)).max() < 1e-6
Em = Em['W']
print(f"monomer r_OH = {pm[0]:.4f} bohr, HOH = {np.degrees(pm[1]):.2f} deg, E = {Em:.6f} Eh")

def dimer(q):
    R, al, be = q
    O = R * np.array([np.cos(al), np.sin(al), 0])
    bis, z = np.array([np.cos(al - be), np.sin(al - be), 0]), np.array([0, 0, 1.0])
    c, s = pm[0] * np.cos(pm[1] / 2), pm[0] * np.sin(pm[1] / 2)
    return np.vstack([water(pm), O, O + c * bis + s * z, O + c * bis - s * z])

q_start = np.array([5.3, -0.05, 0.95])
mol = make(dimer(q_start))
n, na = mol.nao, mono.nao
A, B = [0, 1, 2], [3, 4, 5]
systems = {'AB': (A + B, 0, n), 'A(AB)': (A, 0, n), 'B(AB)': (B, 0, n),
           'A(A)': (A, 0, na), 'B(B)': (B, na, n)}
guess = {}
delta_of = lambda X: X['A(A)'] + X['B(B)'] - X['A(AB)'] - X['B(AB)']
print(f"basis functions: dimer {n}, monomer {na}")

# gradient tests at a distorted, symmetry-free geometry
rng = np.random.default_rng(1)
xt = dimer(q_start) + 0.05 * rng.standard_normal((6, 3))
Et, parts = evaluate(mol, xt, systems, guess, (0, 6))
gt = {k: v.sum(0) for k, v in parts.items()}
g_cp = gt['AB'] + delta_of(gt)
g_noghost = g_cp.copy()
g_noghost[3:] += gt['A(AB)'][3:]
g_noghost[:3] += gt['B(AB)'][:3]
dirs = [rng.standard_normal((6, 3)) for _ in range(2)]
dirs = [v / np.linalg.norm(v) for v in dirs] + [np.zeros((6, 3)), np.zeros((6, 3))]
dirs[2][3:, 0] = 1
dirs[3][1, 0] = 1
step, worst, fds = 5e-4, 0.0, []
for v in dirs:
    Ep = evaluate(mol, xt + step * v, systems, guess)[0]
    En = evaluate(mol, xt - step * v, systems, guess)[0]
    fd = {k: (Ep[k] - En[k]) / (2 * step) for k in Ep}
    fd['CP'] = fd['AB'] + delta_of(fd)
    fds.append(fd)
    worst = max([worst, abs(fd['CP'] - np.sum(g_cp * v))]
                + [abs(fd[k] - np.sum(gt[k] * v)) for k in gt])
assert worst < 5e-7      # O(step^2) truncation error of the central difference
print(f"distorted geometry: max |analytic - finite diff| = {worst:.1e} Eh/bohr")
print(f"ghost B shifted along x, dE_A^AB: analytic {gt['A(AB)'][3:, 0].sum():.7f}, FD {fds[2]['A(AB)']:.7f} Eh/bohr")
print(f"ghost donor H along x, dE_B^AB: analytic {gt['B(AB)'][1, 0]:.7f}, FD {fds[3]['B(AB)']:.7f} Eh/bohr")
net = max(abs(g.sum(0)).max() for g in gt.values())
torque = max(abs(np.cross(xt, g).sum(0)).max() for g in gt.values())
assert net < 1e-7 and torque < 1e-7
print(f"max net gradient {net:.1e} Eh/bohr, max net torque {torque:.1e} Eh/rad")
miss = [abs(fds[i]['CP'] - np.sum(g_noghost * dirs[i])) for i in (2, 3)]
spurious = np.linalg.norm(g_noghost.sum(0))
assert min(miss) > 1e-5 and spurious > 1e-5
print(f"ghost terms dropped: errors {miss[0]:.6f}, {miss[1]:.6f}; net gradient {spurious:.6f} Eh/bohr")
ghost = gto.M(atom=list(zip(['O', 'H', 'H', 'ghost-O', 'ghost-H', 'ghost-H'], xt.tolist())),
              unit='Bohr', basis='3-21g', verbose=0)
mf = scf.RHF(ghost)
mf.chkfile, mf.conv_tol = None, 1e-12
dE = abs(mf.kernel() - Et['A(AB)'])
dg = abs(mf.nuc_grad_method().kernel() - gt['A(AB)']).max()
assert dE < 1e-8 and dg < 2e-6
print(f"pyscf ghost-atom check: |dE| = {dE:.1e} Eh, max |dg| = {dg:.1e} Eh/bohr")

# rigid-monomer surfaces; fragment A is fixed in space, so only B centres move
cache = {}
def point(q):
    key = tuple(np.round(q, 12))
    if key not in cache:
        E, g = evaluate(mol, dimer(q), systems, guess, (3, 6))
        J = jacobian(dimer, q)
        gq = {k: np.einsum('qkx,pkx->pq', J, v) for k, v in g.items()}
        cache[key] = (E['AB'], delta_of(E), gq['AB'].sum(0), delta_of(gq).sum(0), E, gq)
    return cache[key]

def minimise(lam, q, H):
    f = lambda x: (point(x)[0] + lam * point(x)[1], point(x)[2] + lam * point(x)[3])
    w, U = np.linalg.eigh(0.5 * (H + H.T))
    H = (U * np.maximum(abs(w), 1e-3)) @ U.T
    e, g = f(q)
    for _ in range(40):
        if abs(g).max() < 3e-7:
            return q
        s = -np.linalg.solve(H, g)
        s *= min(1.0, 0.25 / np.linalg.norm(s))
        while True:
            e2, g2 = f(q + s)
            if e2 < e + 1e-10 or np.linalg.norm(s) < 1e-5:
                break
            s = 0.5 * s
        y = g2 - g
        if y @ s > 1e-14:
            H = H + np.outer(y, y) / (y @ s) - np.outer(H @ s, H @ s) / (s @ H @ s)
        q, e, g = q + s, e2, g2
    raise RuntimeError('optimisation not converged')

H_start = np.array([(point(q_start + 0.02 * u)[2] - point(q_start)[2]) / 0.02 for u in np.eye(3)])
q0 = minimise(0.0, q_start, H_start)
H = jacobian(lambda x: point(x)[2], q0, 0.01)
Hd = jacobian(lambda x: point(x)[3], q0, 0.01)
H, Hd = 0.5 * (H + H.T), 0.5 * (Hd + Hd.T)
assert np.linalg.eigvalsh(H).min() > 0
E0, d0, _, gd, En0, gq0 = point(q0)
show = lambda t, q: print(f"{t}: R = {q[0]:.4f} bohr = {q[0]*ANG:.4f} A, alpha = {np.degrees(q[1]):.2f}, beta = {np.degrees(q[2]):.2f} deg")
show("uncorrected minimum q0", q0)
for k in systems:
    print(f"  E[{k}] at q0 = {En0[k]:.6f} Eh")
print(f"delta parts at q0: donor {1e3*(En0['A(A)']-En0['A(AB)']):.4f}, acceptor {1e3*(En0['B(B)']-En0['B(AB)']):.4f} mEh")
a = gq0['A(AB)'][:, 0]
b = gq0['B(AB)'][:, 0]
print(f"dE_A^AB/dR (ghost B): integral {a[1]:.6f}, overlap {a[2]:.6f}, total {a.sum():.6f} Eh/bohr")
print(f"dE_B^AB/dR (real B): HF {b[0]:.6f}, integral {b[1]:.6f}, overlap {b[2]:.6f}, total {b.sum():.6f} Eh/bohr")
print(f"grad delta: R {gd[0]:.6f} Eh/bohr, alpha {gd[1]:.6f}, beta {gd[2]:.6f} Eh/rad")
print(f"H_RR = {H[0,0]:.5f} Eh/bohr^2; H_Ra = {H[0,1]:.5f}, H_Rb = {H[0,2]:.5f} Eh/(bohr rad)")
print(f"H_aa = {H[1,1]:.5f}, H_ab = {H[1,2]:.5f}, H_bb = {H[2,2]:.5f} Eh/rad^2")
couple = np.linalg.solve(H[1:, 1:], H[1:, 0])
k_eff, slope = H[0, 0] - H[0, 1:] @ couple, gd[0] - couple @ gd[1:]
pred = -np.linalg.solve(H, gd)
lam = 0.05
meas = (minimise(lam, q0, H + lam * Hd) - minimise(-lam, q0, H - lam * Hd)) / (2 * lam)
assert slope < 0 and gd[0] < 0
assert abs(-slope / k_eff - meas[0]) < 0.02 * abs(meas[0])
assert np.linalg.norm(pred - meas) < 0.03 * np.linalg.norm(meas)
print(f"k_eff = {k_eff:.5f} Eh/bohr^2, delta'_eff = {slope:.6f} Eh/bohr")
print(f"dq/dlam formula : {pred[0]:.4f} bohr, {pred[1]:.4f}, {pred[2]:.4f} rad")
print(f"dq/dlam measured: {meas[0]:.4f} bohr, {meas[1]:.4f}, {meas[2]:.4f} rad (lam = +-{lam})")
print(f"frozen-angle estimate -delta_R/H_RR = {-gd[0]/H[0,0]:.4f} bohr")
q1 = minimise(1.0, q0, H + Hd)
E1, d1 = point(q1)[:2]
show("CP minimum q1", q1)
def e_cp(q):
    X = evaluate(mol, dimer(q), systems, guess)[0]
    return X['AB'] + delta_of(X)
for u in np.eye(3):
    ep, en = e_cp(q1 + 5e-3 * u), e_cp(q1 - 5e-3 * u)
    assert abs(ep - en) / 1e-2 < 2e-6 and min(ep, en) > E1 + d1
assert q1[0] > q0[0] + 0.01 and 0 < d1 < d0 and E0 < E1 and E1 + d1 < E0 + d0
print(f"lengthening R1 - R0 = {q1[0]-q0[0]:.4f} bohr = {(q1[0]-q0[0])*ANG:.4f} A")
print(f"delta(q0) = {1e3*d0:.4f} mEh, delta(q1) = {1e3*d1:.4f} mEh, E_AB(q1) = {E1:.6f} Eh")
for t, v in (("uncorrected at q0", E0), ("CP single point at q0", E0 + d0),
             ("uncorrected at q1", E1), ("CP at q1", E1 + d1)):
    print(f"E_int {t} = {1e3*(v-2*Em):.4f} mEh = {KJ*(v-2*Em):.2f} kJ/mol")
scan = []
for R in (5.0, 5.5, 6.0, 7.0, 8.0):
    X = evaluate(mol, dimer(np.array([R, q0[1], q0[2]])), systems, guess)[0]
    scan.append(delta_of(X))
    print(f"scan at q0 angles R = {R:.1f} bohr: E_int = {1e3*(X['AB']-2*Em):.4f}, delta = {1e3*scan[-1]:.4f} mEh")
assert min(scan) > 0 and np.all(np.diff(scan) < 0)

# H2 with one s Gaussian per atom
def h2mol(ex):
    return gto.M(atom='H 0 0 0; H 0 0 2', unit='Bohr', basis={'H': [[0, [ex, 1.0]]]}, verbose=0)
def h2(R, m):
    """RHF energy, delta, analytic d(delta)/dR, atom energy in its own basis"""
    m.set_geom_(np.array([[0, 0, 0], [0, 0, R]], float), unit='Bohr')
    S, T = m.intor('int1e_ovlp'), m.intor('int1e_kin')
    c = np.ones(2) / np.sqrt(2 + 2 * S[0, 1])
    E = 2 * c @ (T + m.intor('int1e_nuc')) @ c + m.intor('int2e').sum() * c[0] ** 4 + 1 / R
    with m.with_rinv_origin((0, 0, 0)):
        h = T - m.intor('int1e_rinv')
        dh = m.intor('int1e_ipkin', comp=3) - m.intor('int1e_iprinv', comp=3)
    w, U = eigh(h, S)
    g_ghost = -2 * U[1, 0] * (dh - w[0] * m.intor('int1e_ipovlp', comp=3))[2, 1] @ U[:, 0]
    return E, 2 * (h[0, 0] - w[0]), -2 * g_ghost, h[0, 0]
ex = 8 / (9 * np.pi)
hm = h2mol(ex)
assert abs(h2(2, h2mol(ex + 1e-4))[3] - h2(2, h2mol(ex - 1e-4))[3]) / 2e-4 < 1e-6
argmin = lambda f, lo, hi: minimize_scalar(f, bounds=(lo, hi), method='bounded', options={'xatol': 1e-9}).x
R0 = argmin(lambda R: h2(R, hm)[0], 0.8, 4)
R1 = argmin(lambda R: sum(h2(R, hm)[:2]), 0.8, 4)
Rmax = argmin(lambda R: -h2(R, hm)[1], 1, 6)
e0, dl, dslope, eat = h2(R0, hm)
up, dn = h2(R0 + 1e-3, hm), h2(R0 - 1e-3, hm)
k = (up[0] - 2 * e0 + dn[0]) / 1e-6
fd_slope = (up[1] - dn[1]) / 2e-3
dmax = h2(Rmax, hm)[1]
assert abs(fd_slope - dslope) < 1e-8
assert h2(0.3, hm)[1] < 1e-3 * dmax and h2(12, hm)[1] < 1e-3 * dmax
assert dslope > 0 and R0 < Rmax and R1 < R0 - 1e-4
assert abs(-dslope / k - (R1 - R0)) < 0.1 * abs(R1 - R0)   # first order in delta only
print(f"H2: exponent {ex:.5f} bohr^-2, E_atom = {eat:.6f} Eh, E(R0) = {e0:.6f} Eh")
print(f"H2: delta maximum {1e3*dmax:.4f} mEh at R = {Rmax:.3f} bohr; delta(0.3 bohr) = {1e3*h2(0.3, hm)[1]:.1e} mEh")
print(f"H2: delta(R0) = {1e3*dl:.4f} mEh, delta' analytic {dslope:.7f}, FD {fd_slope:.7f} Eh/bohr")
print(f"H2: k = {k:.5f} Eh/bohr^2, R0 = {R0:.4f} bohr, R_CP = {R1:.4f} bohr")
print(f"H2: shift {R1-R0:.5f} bohr = {(R1-R0)*ANG:.5f} A, estimate -delta'/k = {-dslope/k:.5f} bohr")
print("PASS")
```

Running it gives:

```
monomer r_OH = 1.8267 bohr, HOH = 107.68 deg, E = -75.585960 Eh
basis functions: dimer 26, monomer 13
distorted geometry: max |analytic - finite diff| = 1.1e-07 Eh/bohr
ghost B shifted along x, dE_A^AB: analytic 0.0013169, FD 0.0013169 Eh/bohr
ghost donor H along x, dE_B^AB: analytic -0.0010292, FD -0.0010292 Eh/bohr
max net gradient 5.4e-15 Eh/bohr, max net torque 5.8e-10 Eh/rad
ghost terms dropped: errors 0.001317, 0.001029; net gradient 0.000613 Eh/bohr
pyscf ghost-atom check: |dE| = 1.6e-13 Eh, max |dg| = 2.9e-08 Eh/bohr
uncorrected minimum q0: R = 5.2868 bohr = 2.7976 A, alpha = -2.79, beta = 56.65 deg
  E[AB] at q0 = -151.189329 Eh
  E[A(AB)] at q0 = -75.586791 Eh
  E[B(AB)] at q0 = -75.593054 Eh
  E[A(A)] at q0 = -75.585960 Eh
  E[B(B)] at q0 = -75.585960 Eh
delta parts at q0: donor 0.8312, acceptor 7.0938 mEh
dE_A^AB/dR (ghost B): integral 0.006066, overlap -0.004826, total 0.001241 Eh/bohr
dE_B^AB/dR (real B): HF 1.132914, integral -1.091583, overlap -0.039743, total 0.001589 Eh/bohr
grad delta: R -0.002830 Eh/bohr, alpha 0.002656, beta 0.003367 Eh/rad
H_RR = 0.01941 Eh/bohr^2; H_Ra = -0.00421, H_Rb = -0.00125 Eh/(bohr rad)
H_aa = 0.05208, H_ab = 0.01332, H_bb = 0.00784 Eh/rad^2
k_eff = 0.01906 Eh/bohr^2, delta'_eff = -0.002513 Eh/bohr
dq/dlam formula : 0.1318 bohr, 0.1134, -0.6013 rad
dq/dlam measured: 0.1319 bohr, 0.1133, -0.6006 rad (lam = +-0.05)
frozen-angle estimate -delta_R/H_RR = 0.1458 bohr
CP minimum q1: R = 5.4134 bohr = 2.8647 A, alpha = 1.89, beta = 23.57 deg
lengthening R1 - R0 = 0.1267 bohr = 0.0670 A
delta(q0) = 7.9249 mEh, delta(q1) = 6.3155 mEh, E_AB(q1) = -151.188636 Eh
E_int uncorrected at q0 = -17.4091 mEh = -45.71 kJ/mol
E_int CP single point at q0 = -9.4842 mEh = -24.90 kJ/mol
E_int uncorrected at q1 = -16.7165 mEh = -43.89 kJ/mol
E_int CP at q1 = -10.4010 mEh = -27.31 kJ/mol
scan at q0 angles R = 5.0 bohr: E_int = -16.3939, delta = 8.8242 mEh
scan at q0 angles R = 5.5 bohr: E_int = -17.0346, delta = 7.3381 mEh
scan at q0 angles R = 6.0 bohr: E_int = -14.4287, delta = 5.8975 mEh
scan at q0 angles R = 7.0 bohr: E_int = -7.7706, delta = 2.5621 mEh
scan at q0 angles R = 8.0 bohr: E_int = -3.6855, delta = 0.5350 mEh
H2: exponent 0.28294 bohr^-2, E_atom = -0.424413 Eh, E(R0) = -0.965577 Eh
H2: delta maximum 3.4527 mEh at R = 3.348 bohr; delta(0.3 bohr) = 2.6e-05 mEh
H2: delta(R0) = 0.5253 mEh, delta' analytic 0.0013964, FD 0.0013964 Eh/bohr
H2: k = 0.33303 Eh/bohr^2, R0 = 1.7416 bohr, R_CP = 1.7374 bohr
H2: shift -0.00414 bohr = -0.00219 A, estimate -delta'/k = -0.00419 bohr
PASS
```
